**Frozen and self-consistent slopes of the Tran-Blaha gap in silicon**

The program tests $dE_g/dc=\langle C|w|C\rangle-\langle V|w|V\rangle$, with $w=v_{BR}+3s$, at frozen density and orbitals. Here $C$ and $V$ are the conduction and valence edges, $v_{BR}$ is the Becke-Roussel potential, and $s=\sqrt{5/12}\,\sqrt{\tau/\rho}/\pi$, with $\rho$ the density and $\tau$ the sum of $|\nabla\psi|^2$ over occupied spin orbitals. It asserts that the Becke-Roussel routine reproduces the hydrogen hole potential found by quadrature and comes close to the uniform-gas limit. It also asserts that the frozen slope and curvature agree with diagonalizations at shifted $c$, and that $w$ does not split the valence top. Separate self-consistent runs test the decomposition of the relaxed slope, and the refined $c$ must give the target gap within 0.01 eV. The output shows a frozen slope of 4.10 eV and a self-consistent slope of 3.48 eV per unit $c$. For a target of 1.2 eV the frozen estimate is $c=1.0395$, and the refined value is 1.0455. These values belong to a valence-only pseudopotential calculation with a cutoff of 8 hartree and 32 $k$ points, and should not be transferred to all-electron work. The third decimal of $c$ is not converged in either setting. The conduction edge is the lowest point of a scan in steps of 0.025 of Gamma-X. The output line for 12 hartree keeps the potential fixed, so it does not give the full effect of the cutoff. The density and $w$ printed at the atom are not converged.

## Program and output

```python
"""
Result under test: for the Tran-Blaha potential
    v_x = c*v_BR + (3c-2)*s,   s = sqrt(5/12)/pi * sqrt(tau/rho),
the gap slope at frozen density and orbitals is
    S = <C|w|C> - <V|w|V>,     w = v_BR + 3*s,
and c is estimated as c0 + (target gap - gap(c0))/S.
rho: electron density; tau: sum of |grad psi|^2 over occupied spin orbitals;
v_BR: Becke-Roussel potential (gamma = 0.8); C, V: conduction and valence edge.
System: bulk silicon, plane waves, GTH-PADE pseudopotential, valence electrons
only, LDA correlation. Hartree atomic units inside, eV in the printout.
The origin is a bond centre, so the Hamiltonian matrices are real.
"""
import itertools
from collections import Counter
import numpy as np
from scipy import constants as const
from scipy.fft import fftn, ifftn
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf.dft import libxc
from pyscf.pbc import gto as pbcgto

EV = const.physical_constants['Hartree energy in eV'][0]
BOHR_NM = const.physical_constants['Bohr radius'][0] * 1e9
PI = np.pi
BJ = np.sqrt(5 / 12) / PI
GAMMA = 0.8

# ---------------------------------------------------------------- inputs
a_nm = 0.543            # rough lattice constant of silicon
target_eV = 1.2         # rough target gap
c0, h = 1.0, 0.05       # reference c and finite-difference step
ECUT, ECUT_FINE = 8.0, 12.0
N = 24                  # real-space grid points per lattice vector
thermal_eV = 0.05       # rough gap reduction from low to room temperature
spin_orbit_eV = 0.04    # rough spin-orbit splitting of the valence top
core_radius = 1.0       # bohr, sphere used to size the missing-core region

# ---------------------------------------------------------------- crystal
a = a_nm / BOHR_NM
lattice = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
recip = 2 * PI * np.linalg.inv(lattice).T
vol = abs(np.linalg.det(lattice))
atom = a / 8 * np.ones(3)                      # atoms at +atom and -atom
freq = np.rint(np.fft.fftfreq(N) * N).astype(int)
mesh_idx = np.array(np.meshgrid(freq, freq, freq, indexing='ij'))
G = np.einsum('iabc,ij->jabc', mesh_idx, recip)
G2 = (G**2).sum(0)
G2_safe = np.where(G2 > 1e-12, G2, 1.0)
nonzero = G2 > 1e-12

pp_cell = pbcgto.M(atom='Si 0 0 0', a=np.eye(3) * 10, basis='gth-szv',
                   pseudo='gth-pade', verbose=0)
pp = next(iter(pp_cell._pseudo.values()))
Z, r_loc, c_loc = sum(pp[0]), pp[1], pp[3]
assert Z == 4 and len(c_loc) == 1 and pp[4] == 2
channels = []
for r_l, n_l, h_l in pp[5:7]:
    h_l = np.array(h_l, float).reshape(n_l, n_l)
    channels.append((r_l, np.triu(h_l) + np.triu(h_l, 1).T))
assert channels[0][1].shape == (2, 2) and channels[1][1].shape == (1, 1)

structure = 2 * np.cos(np.einsum('jabc,j->abc', G, atom))
v_ps_G = structure / vol * np.exp(-G2 * r_loc**2 / 2) * (
    -4 * PI * Z / G2_safe + (2 * PI)**1.5 * r_loc**3 * c_loc[0]) * nonzero
v_ps = ifftn(v_ps_G).real * N**3


def make_basis(k, ecut):
    """Plane waves at k, with kinetic plus nonlocal matrix and index tables."""
    rng = np.arange(-7, 8)
    idx = np.array(list(itertools.product(rng, rng, rng)))
    K = k + idx @ recip
    keep = (K**2).sum(1) / 2 < ecut
    idx, K = idx[keep], K[keep]
    K2 = (K**2).sum(1)
    (r0, h0), (r1, h1) = channels
    e0, e1 = np.exp(-K2 * r0**2 / 2), np.exp(-K2 * r1**2 / 2)
    p0 = PI**1.25 * np.array([4 * np.sqrt(2 * r0**3) * e0,
                              8 * np.sqrt(2 * r0**3 / 15) * (3 - K2 * r0**2) * e0])
    p1 = PI**1.25 * 8 * np.sqrt(r1**5 / 3) * e1[:, None] * K
    nonlocal_part = (p0.T @ h0 @ p0 + 3 * h1[0, 0] * p1 @ p1.T) / (4 * PI * vol)
    phase = K @ atom
    nonlocal_part *= 2 * np.cos(phase[:, None] - phase[None, :])
    d = (idx[:, None, :] - idx[None, :, :]) % N
    diff = (d[..., 0] * N + d[..., 1]) * N + d[..., 2]
    m = idx % N
    flat = (m[:, 0] * N + m[:, 1]) * N + m[:, 2]
    return {'K': K, 'H0': np.diag(K2 / 2) + nonlocal_part,
            'diff': diff, 'flat': flat}


def local_matrix(basis, v):
    return (fftn(v).real / N**3).ravel()[basis['diff']]


def solve(basis, v, nbands):
    return eigh(basis['H0'] + local_matrix(basis, v),
                subset_by_index=[0, nbands - 1], check_finite=False)


def reduced_mesh(points):
    """Reduce k points (in eighths of reciprocal vectors) by axis permutation
    and by k -> -k; returns bases with weights."""
    count = Counter()
    for p in points:
        plus = tuple(sorted(x % 8 for x in p))
        minus = tuple(sorted(-x % 8 for x in p))
        count[min(plus, minus)] += 1
    total = sum(count.values())
    return [(make_basis(np.array(p) / 8 @ recip, ECUT), n / total)
            for p, n in count.items()]


def density(v, mesh):
    v_G = (fftn(v).real / N**3).ravel()
    rho, tau = np.zeros((N, N, N)), np.zeros((N, N, N))
    for b, weight in mesh:
        _, C = eigh(b['H0'] + v_G[b['diff']], subset_by_index=[0, 3],
                    check_finite=False)
        buf = np.zeros((4, 4, N**3), complex)
        buf[0][:, b['flat']] = C.T
        for j in range(3):
            buf[j + 1][:, b['flat']] = C.T * b['K'][:, j]
        u = ifftn(buf.reshape(4, 4, N, N, N), axes=(2, 3, 4)) * N**3
        sq = (u.real**2 + u.imag**2).sum(1)
        rho += 2 * weight / vol * sq[0]
        tau += 2 * weight / vol * sq[1:].sum(0)
    perms = list(itertools.permutations(range(3)))
    return (sum(rho.transpose(p) for p in perms) / 6,
            sum(tau.transpose(p) for p in perms) / 6)


def becke_roussel(rho_s, grad2_s, lap_s, tau_s):
    """Becke-Roussel potential from the quantities of one spin."""
    D = tau_s - grad2_s / (4 * rho_s)
    Q = (lap_s - 2 * GAMMA * D) / 6
    q = Q / (2 / 3 * PI**(2 / 3) * rho_s**(5 / 3))
    lo, hi = np.full_like(q, 1e-7), np.full_like(q, 60.0)
    for _ in range(50):
        x = (lo + hi) / 2
        low = (x - 2) * np.exp(2 * x / 3) / x < q
        lo, hi = np.where(low, x, lo), np.where(low, hi, x)
    x = (lo + hi) / 2
    b = (x**3 * np.exp(-x) / (8 * PI * rho_s))**(1 / 3)
    return -(1 - np.exp(-x) * (1 + x / 2)) / b


def derivatives(rho):
    rho_G = fftn(rho)
    grad = [ifftn(1j * G[j] * rho_G).real for j in range(3)]
    return grad, ifftn(-G2 * rho_G).real


def fields(rho, tau):
    """All pieces of the local potential for a given density and tau."""
    grad, lap = derivatives(rho)
    grad2 = sum(g**2 for g in grad)
    v_h = ifftn(4 * PI * fftn(rho) / G2_safe * nonzero).real
    v_c = libxc.eval_xc(',LDA_C_PW', rho.ravel(), spin=0, deriv=1)[1][0]
    return {'hc': v_h + np.asarray(v_c).reshape(rho.shape),
            'br': becke_roussel(rho / 2, grad2 / 4, lap / 2, tau / 2),
            's': BJ * np.sqrt(tau / rho),
            'lda': -(3 * rho / PI)**(1 / 3), 'rho': rho, 'tau': tau}


def potential(f, c):
    """Total local potential; c = None selects LDA exchange."""
    v_x = f['lda'] if c is None else c * f['br'] + (3 * c - 2) * f['s']
    return v_ps + f['hc'] + v_x


def scf(c, v, mesh, tol=3e-6):
    """Self-consistent fields by Anderson mixing of the potential."""
    old_v, old_r = [], []
    for _ in range(60):
        f = fields(*density(v, mesh))
        r = potential(f, c) - v
        r -= r.mean()
        if np.sqrt((r**2).mean()) < tol:
            return f
        new = v + 0.6 * r
        if old_v:
            dv = np.array([(x - v).ravel() for x in old_v]).T
            dr = np.array([(x - r).ravel() for x in old_r]).T
            g = np.linalg.lstsq(dr, r.ravel(), rcond=None)[0]
            new = new - ((dv + 0.6 * dr) @ g).reshape(v.shape)
        old_v, old_r = (old_v + [v])[-6:], (old_r + [r])[-6:]
        v = new
    raise AssertionError('self-consistency not reached')


def orbital_density(basis, v, bands):
    """Mean |u|^2 of the listed bands, with grid average one."""
    _, C = solve(basis, v, max(bands) + 1)
    out = np.zeros((N, N, N))
    for n in bands:
        buf = np.zeros(N**3, complex)
        buf[basis['flat']] = C[:, n]
        out += np.abs(ifftn(buf.reshape(N, N, N)) * N**3)**2 / len(bands)
    return out


# ------------------------------------------- tests of the potential itself
r_h = np.array([0.4, 1.3, 3.0])
rho_h = np.exp(-2 * r_h) / PI
model_h = becke_roussel(rho_h, 4 * rho_h**2, rho_h * (4 - 4 / r_h), rho_h)
hole_h = np.array([-quad(lambda t: 4 * t * t * np.exp(-2 * t), 0, r)[0] / r
                   - quad(lambda t: 4 * t * np.exp(-2 * t), r, np.inf)[0]
                   for r in r_h])
assert np.allclose(model_h, hole_h, atol=1e-7)

rho_gas = 8 / vol
kf = (3 * PI**2 * rho_gas)**(1 / 3)
tau_gas = 0.6 * kf**2 * rho_gas
br_gas = becke_roussel(np.array([rho_gas / 2]), 0.0, 0.0, tau_gas / 2)[0]
s_gas = BJ * np.sqrt(tau_gas / rho_gas)
w_gas = br_gas + 3 * s_gas
assert abs(w_gas) < 3e-3 * abs(br_gas)      # model meets the gas limit closely

# ---------------------------------------------------------- reference runs
odd = (1, 3, 5, 7)
mesh = reduced_mesh([(y + z, x + z, x + y)
                     for x, y, z in itertools.product(odd, odd, odd)])
start_rho = ifftn(structure * Z / vol * np.exp(-G2 * 1.2**2 / 2)).real * N**3
start_rho = np.maximum(start_rho, 1e-5)
start = fields(start_rho, 0.6 * (3 * PI**2 * start_rho)**(2 / 3) * start_rho)
f_lda = scf(None, potential(start, None), mesh)
f0 = scf(c0, potential(f_lda, None), mesh)
v0 = potential(f0, c0)
assert abs(f0['rho'].mean() * vol - 8) < 1e-8

gamma_basis = make_basis(np.zeros(3), ECUT)
x_scan = np.arange(0.75, 1.0001, 0.025)
delta_bases = [make_basis(np.array([2 * PI / a * x, 0, 0]), ECUT) for x in x_scan]


def lowest_delta(v):
    return int(np.argmin([solve(b, v, 5)[0][4] for b in delta_bases]))


i_c = lowest_delta(v0)
edge_basis = delta_bases[i_c]


def gap(v, bv=gamma_basis, bc=edge_basis):
    return solve(bc, v, 5)[0][4] - solve(bv, v, 4)[0][3]


gap_lda, gap0 = gap(potential(f_lda, None)), gap(v0)
e_gamma = solve(gamma_basis, v0, 7)[0]
e_L = solve(make_basis(np.array([.5, .5, .5]) @ recip, ECUT), v0, 5)[0]
e_edge = solve(edge_basis, v0, 5)[0]
assert e_edge[4] < min(e_gamma[4], e_L[4])
assert e_gamma[3] > max(e_edge[3], e_L[3])

# ------------------------------------------------ frozen slope and its tests
w = f0['br'] + 3 * f0['s']
dens_v = orbital_density(gamma_basis, v0, [1, 2, 3])
dens_c = orbital_density(edge_basis, v0, [4])
dd = dens_c - dens_v
br_v, br_c = (dens_v * f0['br']).mean(), (dens_c * f0['br']).mean()
s3_v, s3_c = (dens_v * 3 * f0['s']).mean(), (dens_c * 3 * f0['s']).mean()
S = (dd * w).mean()

gap_up, gap_dn = gap(potential(f0, c0 + h)), gap(potential(f0, c0 - h))
S_diag = (gap_up - gap_dn) / (2 * h)
assert abs(S_diag - S) < 0.01 * abs(S)

_, C_gamma = solve(gamma_basis, v0, 4)
top = C_gamma[:, 1:4]
w_top = np.linalg.eigvalsh(top.T @ local_matrix(gamma_basis, w) @ top)
assert np.ptp(w_top) < 1e-6                 # w does not split the valence top


def second_derivative(basis, n):
    E, C = eigh(basis['H0'] + local_matrix(basis, v0))
    row = C[:, n] @ local_matrix(basis, w) @ C
    other = np.abs(E - E[n]) > 1e-4
    return 2 * (row[other]**2 / (E[n] - E[other])).sum()


curv = second_derivative(edge_basis, 4) - second_derivative(gamma_basis, 3)
curv_diag = (gap_up - 2 * gap0 + gap_dn) / h**2
assert abs(curv - curv_diag) < 0.03 * abs(curv) + 1e-4

direct0 = e_gamma[4] - e_gamma[3]
dens_direct = orbital_density(gamma_basis, v0, [4, 5, 6])
direct_triplet = np.ptp(e_gamma[4:7]) < 1e-5
if not direct_triplet:
    dens_direct = orbital_density(gamma_basis, v0, [4])
S_direct = ((dens_direct - dens_v) * w).mean()
direct_fd = [solve(gamma_basis, potential(f0, c0 + t), 5)[0] for t in (h, -h)]
direct_fd = ((direct_fd[0][4] - direct_fd[0][3])
             - (direct_fd[1][4] - direct_fd[1][3])) / (2 * h)
assert abs(direct_fd - S_direct) < 0.02 * abs(S_direct) + 1e-4

# ---------------------------------------------------- relaxation of density
f_up = scf(c0 + h, potential(f0, c0 + h), mesh)
f_dn = scf(c0 - h, potential(f0, c0 - h), mesh)
S_sc = (gap(potential(f_up, c0 + h)) - gap(potential(f_dn, c0 - h))) / (2 * h)
relax_hc = (dd * (f_up['hc'] - f_dn['hc'])).mean() / (2 * h)
relax_x = (dd * (c0 * (f_up['br'] - f_dn['br'])
                 + (3 * c0 - 2) * (f_up['s'] - f_dn['s']))).mean() / (2 * h)
assert abs(S + relax_hc + relax_x - S_sc) < 0.02 * abs(S)

# ---------------------------------------------------------------- inversion
target = target_eV / EV
c_frozen = c0 + (target - gap0) / S
gap_frozen_diag = gap(potential(f0, c_frozen))
f1 = scf(c_frozen, potential(f0, c_frozen), mesh)
gap1 = gap(potential(f1, c_frozen))
c_relaxed = c0 + (target - gap0) / S_sc
f2 = scf(c_relaxed, potential(f1, c_relaxed), mesh)
gap2 = gap(potential(f2, c_relaxed))
c_final = c_relaxed + (target - gap2) * (c_relaxed - c0) / (gap2 - gap0)
f3 = scf(c_final, potential(f2, c_final), mesh)
gap3 = gap(potential(f3, c_final))
assert abs(gap3 - target) * EV < 0.01
i_final = lowest_delta(potential(f3, c_final))

# ------------------------------------------------------- some remaining sensitivities
fine_v = make_basis(np.zeros(3), ECUT_FINE)
fine_c = make_basis(np.array([2 * PI / a * x_scan[i_c], 0, 0]), ECUT_FINE)
gap_cut = gap(v0, fine_v, fine_c)
S_cut = ((orbital_density(fine_c, v0, [4])
          - orbital_density(fine_v, v0, [1, 2, 3])) * w).mean()

full_mesh = reduced_mesh(itertools.product((0, 2, 4, 6), repeat=3))
f_k = scf(c0, v0, full_mesh, tol=1e-5)
v_k = potential(f_k, c0)
gap_k = gap(v_k)
S_k = ((orbital_density(edge_basis, v_k, [4])
        - orbital_density(gamma_basis, v_k, [1, 2, 3]))
       * (f_k['br'] + 3 * f_k['s'])).mean()


def refine(f):
    """Fourier interpolation to a grid twice as fine."""
    big = np.zeros((2 * N,) * 3, complex)
    big[np.ix_(freq, freq, freq)] = fftn(f)
    return ifftn(big).real * 8


grad0, lap0 = derivatives(f0['rho'])
rho_f, tau_f, lap_f = refine(f0['rho']), refine(f0['tau']), refine(lap0)
grad2_f = sum(refine(g)**2 for g in grad0)
w_f = (becke_roussel(rho_f / 2, grad2_f / 4, lap_f / 2, tau_f / 2)
       + 3 * BJ * np.sqrt(tau_f / rho_f))
S_grid = (refine(dd) * w_f).mean()

frac = np.array(np.meshgrid(*[np.arange(N) / N] * 3, indexing='ij'))
near = np.zeros((N, N, N), bool)
for sign in (1, -1):
    d = frac - sign / 8
    d -= np.rint(d)
    xyz = np.einsum('iabc,ij->jabc', d, lattice)
    near |= (xyz**2).sum(0) < core_radius**2
S_core = (dd * w * near).mean()

# ---------------------------------------------------------------- printout
print(f'lattice constant                      {a_nm:.3f} nm = {a:.4f} bohr')
print(f'plane-wave cutoff                     {ECUT:.1f} hartree')
print(f'plane waves at Gamma                  {len(gamma_basis["K"])}')
print(f'symmetry-reduced k points             {len(mesh)}')
print(f'uniform gas: v_BR                     {br_gas*EV:.4f} eV')
print(f'uniform gas: 3s                       {3*s_gas*EV:.4f} eV')
print(f'uniform gas: w                        {w_gas*EV:.4f} eV')
print(f'reference c0                          {c0:.2f}')
print(f'conduction minimum at                 {x_scan[i_c]:.3f} of Gamma-X')
print(f'gap, LDA exchange                     {gap_lda*EV:.4f} eV')
print(f'gap at c0                             {gap0*EV:.4f} eV')
print(f'<v_BR> valence edge                   {br_v*EV:.4f} eV')
print(f'<v_BR> conduction edge                {br_c*EV:.4f} eV')
print(f'<3s> valence edge                     {s3_v*EV:.4f} eV')
print(f'<3s> conduction edge                  {s3_c*EV:.4f} eV')
print(f'<w> valence edge                      {(br_v+s3_v)*EV:.4f} eV')
print(f'<w> conduction edge                   {(br_c+s3_c)*EV:.4f} eV')
print(f'v_BR part of slope                    {(br_c-br_v)*EV:.4f} eV per unit c')
print(f'3s part of slope                      {(s3_c-s3_v)*EV:.4f} eV per unit c')
print(f'frozen slope S                        {S*EV:.4f} eV per unit c')
print(f'slope by diagonalization              {S_diag*EV:.4f} eV per unit c')
print(f'gap second derivative, sum            {curv*EV:.4f} eV per unit c^2')
print(f'gap second derivative, diag.          {curv_diag*EV:.4f} eV per unit c^2')
for name, j in (('bond centre', 0), ('atom', N // 8), ('void', 3 * N // 8)):
    print(f'{name:12s} rho, w, dens. C, dens. V  {f0["rho"][j,j,j]:.5f} bohr^-3, '
          f'{w[j,j,j]*EV:.3f} eV, {dens_c[j,j,j]:.3f}, {dens_v[j,j,j]:.3f}')
print(f'direct gap at Gamma, c0               {direct0*EV:.4f} eV')
print(f'frozen slope of direct gap            {S_direct*EV:.4f} eV per unit c')
print(f'relaxation, Hartree + correlation     {relax_hc*EV:.4f} eV per unit c')
print(f'relaxation, exchange                  {relax_x*EV:.4f} eV per unit c')
print(f'sum S + relaxation                    {(S+relax_hc+relax_x)*EV:.4f} eV per unit c')
print(f'self-consistent slope                 {S_sc*EV:.4f} eV per unit c')
print(f'ratio self-consistent / frozen        {S_sc/S:.4f}')
print(f'target gap (rough)                    {target_eV:.2f} eV')
print(f'c from frozen slope                   {c_frozen:.4f}')
print(f'  gap there, frozen fields            {gap_frozen_diag*EV:.4f} eV')
print(f'  gap there, self-consistent          {gap1*EV:.4f} eV')
print(f'c from self-consistent slope          {c_relaxed:.4f}')
print(f'  gap there, self-consistent          {gap2*EV:.4f} eV')
print(f'c after secant step                   {c_final:.4f}')
print(f'  gap there, self-consistent          {gap3*EV:.4f} eV')
print(f'  conduction minimum there            {x_scan[i_final]:.3f} of Gamma-X')
print(f'cutoff {ECUT_FINE:.0f} hartree: gap, S            {gap_cut*EV:.4f} eV, '
      f'{S_cut*EV:.4f} eV per unit c')
print(f'full 4x4x4 k mesh: gap, S             {gap_k*EV:.4f} eV, '
      f'{S_k*EV:.4f} eV per unit c')
print(f'doubled real-space grid: S            {S_grid*EV:.4f} eV per unit c')
print(f'part of S within {core_radius:.1f} bohr of nuclei   {S_core*EV:.4f} eV per unit c')
print(f'temperature: gap drop (rough), c shift {thermal_eV:.2f} eV, '
      f'{-thermal_eV/EV/S_sc:.4f}')
print(f'spin-orbit: splitting (rough), c shift {spin_orbit_eV:.2f} eV, '
      f'{spin_orbit_eV/3/EV/S_sc:.4f}')
print('no test failed')
```

Printed output:

```
lattice constant                      0.543 nm = 10.2612 bohr
plane-wave cutoff                     8.0 hartree
plane waves at Gamma                  283
symmetry-reduced k points             5
uniform gas: v_BR                     -12.4311 eV
uniform gas: 3s                       12.4361 eV
uniform gas: w                        0.0050 eV
reference c0                          1.00
conduction minimum at                 0.850 of Gamma-X
gap, LDA exchange                     0.5020 eV
gap at c0                             1.0383 eV
<v_BR> valence edge                   -15.0913 eV
<v_BR> conduction edge                -13.1318 eV
<3s> valence edge                     13.5795 eV
<3s> conduction edge                  15.7188 eV
<w> valence edge                      -1.5118 eV
<w> conduction edge                   2.5871 eV
v_BR part of slope                    1.9595 eV per unit c
3s part of slope                      2.1394 eV per unit c
frozen slope S                        4.0989 eV per unit c
slope by diagonalization              4.0988 eV per unit c
gap second derivative, sum            0.2395 eV per unit c^2
gap second derivative, diag.          0.2395 eV per unit c^2
bond centre  rho, w, dens. C, dens. V  0.09522 bohr^-3, -10.293 eV, 0.362, 5.478
atom         rho, w, dens. C, dens. V  0.00058 bohr^-3, 166.786 eV, 0.050, 0.000
void         rho, w, dens. C, dens. V  0.00278 bohr^-3, 9.774 eV, 1.015, 0.000
direct gap at Gamma, c0               3.0480 eV
frozen slope of direct gap            3.0328 eV per unit c
relaxation, Hartree + correlation     -1.6227 eV per unit c
relaxation, exchange                  1.0029 eV per unit c
sum S + relaxation                    3.4791 eV per unit c
self-consistent slope                 3.4812 eV per unit c
ratio self-consistent / frozen        0.8493
target gap (rough)                    1.20 eV
c from frozen slope                   1.0395
  gap there, frozen fields            1.2002 eV
  gap there, self-consistent          1.1781 eV
c from self-consistent slope          1.0465
  gap there, self-consistent          1.2035 eV
c after secant step                   1.0455
  gap there, self-consistent          1.1999 eV
  conduction minimum there            0.850 of Gamma-X
cutoff 12 hartree: gap, S            1.0250 eV, 4.1225 eV per unit c
full 4x4x4 k mesh: gap, S             1.0371 eV, 4.1162 eV per unit c
doubled real-space grid: S            4.0994 eV per unit c
part of S within 1.0 bohr of nuclei   -0.1375 eV per unit c
temperature: gap drop (rough), c shift 0.05 eV, -0.0144
spin-orbit: splitting (rough), c shift 0.04 eV, 0.0038
no test failed
```
